# Shot noise of the acid image in electron-beam writing

## 1. Model and conventions

Take a resist volume element with face area $A$ and thickness $d$. The beam crosses it normal to the face, on straight paths.

- $G$: number of acid generators in the element before exposure, Poisson with mean $n_0$.
- $M$: number of electrons crossing the element, Poisson with mean $N$. For a charge dose $D$ (charge per area) and elementary charge $e$,
$$N=\frac{DA}{e}.$$
- $q$: probability, with $0<q<1$, that one electron converts a given intact generator.
- $H$: number of acids after exposure. One converted generator gives one acid, which stays in the element and is not consumed.

$G$ and $M$ are independent. Given the electrons that cross, different generators convert independently of one another, and each electron acts independently of the earlier ones. One electron may therefore convert several generators.

The relative acid number is $H/n_0$: the acid count divided by the *mean* loading. Its mean and variance are
$$h=\frac{\langle H\rangle}{n_0},\qquad \sigma_h^2=\frac{\mathrm{Var}(H)}{n_0^2}.$$
So $\sigma_h$ is an absolute spread on the scale of $h$. The spread as a fraction of the mean is $\sigma_h/h$.

Exponentials are written $\exp$, since $e$ is a charge.

## 2. Statement

For the model of section 1,
$$\sigma_h^2=\frac{h}{n_0}+(1-h)^2\left[\exp\!\left(\frac{\ln^2(1-h)}{N}\right)-1\right].\tag{1}$$
To first order in $1/N$ at fixed $h$ and $n_0$,
$$\sigma_h^2\simeq\frac{h}{n_0}+\frac{[(1-h)\ln(1-h)]^2}{N}.\tag{2}$$
The first term is generator noise, the second electron shot noise.

A companion result describes acids by their yield. Let each electron add a random number $Y$ of acids, with mean $\bar Y$ and variance $V_Y$, the yields being independent of one another and of $M$. Then
$$\mathrm{Var}(H)=N\left(\bar Y^2+V_Y\right).\tag{3}$$
Here $N$ is the mean of a Poisson count, not a fixed count.

## 3. Route 1: condition on the electron count

**Step 1. Fix the count.** Let $M=m$. A generator stays intact if it survives every electron, with probability $(1-q)^m$. Its conversion probability is
$$p_m=1-(1-q)^m.$$

**Step 2. Distribution of acids at fixed count.** Given $G=g$, the acid number is binomial. Average over the Poisson loading, with $p=p_m$:
$$P(H=k\,|\,m)=\sum_{g\ge k}\frac{\exp(-n_0)\,n_0^g}{g!}\binom{g}{k}p^k(1-p)^{g-k}.$$
Put $g=k+j$. The factorials separate:
$$P(H=k\,|\,m)=\exp(-n_0)\frac{(n_0p)^k}{k!}\sum_{j\ge0}\frac{[n_0(1-p)]^j}{j!}=\exp(-n_0p)\frac{(n_0p)^k}{k!}.$$
This is a Poisson law. Hence
$$\langle H\,|\,m\rangle=\mathrm{Var}(H\,|\,m)=n_0p_m.$$

**Step 3. Average over the electrons.** For a Poisson count,
$$\langle z^M\rangle=\sum_{m\ge0}\frac{\exp(-N)N^m}{m!}z^m=\exp[-N(1-z)].$$
Set $z=1-q$:
$$\langle(1-q)^M\rangle=\exp(-qN).$$
Set $z=(1-q)^2$, for which $1-z=2q-q^2$:
$$\langle(1-q)^{2M}\rangle=\exp(-2qN+q^2N).$$
The first average gives the mean acid level,
$$h=\langle p_M\rangle=1-\exp(-qN),\qquad qN=-\ln(1-h).\tag{4}$$
Both together give the variance of the conversion probability. A constant shift and a sign do not alter a variance, so
$$\mathrm{Var}(p_M)=\exp(-2qN)\left[\exp(q^2N)-1\right].$$

**Step 4. Total variance.** The law of total variance reads
$$\mathrm{Var}(H)=\langle\mathrm{Var}(H\,|\,M)\rangle+\mathrm{Var}(\langle H\,|\,M\rangle)=n_0h+n_0^2\,\mathrm{Var}(p_M).$$
Divide by $n_0^2$ and eliminate $q$ with (4). The prefactor is $\exp(-2qN)=(1-h)^2$, and the exponent is
$$q^2N=\frac{(qN)^2}{N}=\frac{\ln^2(1-h)}{N}.$$
This is (1).

**Step 5. Many electrons.** Write $u=\ln^2(1-h)/N$. Taylor's theorem gives
$$\exp(u)-1=u+\tfrac12u^2\exp(\xi),\qquad 0<\xi<u.$$
At fixed $h$, $u\to0$ as $N\to\infty$, and the term linear in $u$ gives (2). The electron term of (1) exceeds that of (2) by a fraction between $u/2$ and $u\exp(u)/2$.

**Step 6. Random yield.** In the yield description, a fixed count $m$ gives mean $m\bar Y$ and variance $mV_Y$. Total variance gives
$$\mathrm{Var}(H)=\langle M\rangle V_Y+\bar Y^2\,\mathrm{Var}(M).$$
For a Poisson count both $\langle M\rangle$ and $\mathrm{Var}(M)$ equal $N$, which is (3).

## 4. Route 2: follow pairs of generators through the dose

This route never fixes the electron count. It follows the exposure as it proceeds and derives the variance from the number of converted pairs.

**Step 1. Dose variable.** Let $x$ be the mean number of electrons delivered so far. It runs from $0$ to $N$ in proportion to the dose. In a step $dx$ one electron crosses with probability $dx$, independently of the past. Two crossings have a probability of higher order in $dx$.

**Step 2. Single generators.** Let $I(x)$ be the mean number of intact generators. Each electron removes a fraction $q$ on average:
$$\frac{dI}{dx}=-qI,\qquad I(0)=n_0,\qquad I=n_0\exp(-qx).$$
Hence $\langle H\rangle=n_0[1-\exp(-qN)]$ at the end of exposure, and $qN=-\ln(1-h)$.

**Step 3. Pairs.** Count ordered pairs of distinct generators. Their mean numbers are

- $U$: both intact;
- $X$: first converted, second intact;
- $W$: both converted.

By symmetry, pairs with the first intact and the second converted also have mean number $X$.

One electron acts on an intact pair as follows. Both survive with probability $(1-q)^2$. The first alone converts with probability $q(1-q)$. Both convert with probability $q^2$. In a mixed pair the intact member converts with probability $q$. Therefore
$$\frac{dU}{dx}=-(2q-q^2)U,$$
$$\frac{dX}{dx}=q(1-q)U-qX,$$
$$\frac{dW}{dx}=q^2U+2qX.$$

**Step 4. Initial values.** At $x=0$ nothing is converted, so $X=W=0$. A Poisson loading has
$$U(0)=\langle G(G-1)\rangle=n_0^2.$$

**Step 5. Solution.** The first equation gives
$$U=n_0^2\exp[-(2q-q^2)x].$$
Multiply the second by $\exp(qx)$:
$$\frac{d}{dx}\left[X\exp(qx)\right]=q(1-q)n_0^2\exp[-q(1-q)x].$$
Integrate from $0$ and multiply by $\exp(-qx)$:
$$X=n_0^2\left\{\exp(-qx)-\exp[-(2q-q^2)x]\right\}.$$
The three rate equations give $d(U+2X+W)/dx=0$. The total number of pairs is conserved, so
$$W=n_0^2-U-2X=n_0^2\left\{1-2\exp(-qx)+\exp[-(2q-q^2)x]\right\}.$$

**Step 6. Variance.** The number of ordered pairs of acids is $H(H-1)$, so $\langle H(H-1)\rangle=W(N)$ and
$$\mathrm{Var}(H)=W(N)+\langle H\rangle-\langle H\rangle^2.$$
The square of the mean is
$$\langle H\rangle^2=n_0^2\left[1-2\exp(-qN)+\exp(-2qN)\right].$$
The first two terms in the bracket cancel against those in $W(N)$. What remains is
$$\mathrm{Var}(H)=n_0h+n_0^2\exp(-2qN)\left[\exp(q^2N)-1\right].$$
Divide by $n_0^2$ and insert $qN=-\ln(1-h)$ to obtain (1). As $N$ grows at fixed $h$, the limit $[\exp(u)-1]/u\to1$ for $u=\ln^2(1-h)/N\to0$ gives (2).

**Step 7. Random yield.** In the yield description, $H$ jumps to $H+Y$ with probability $dx$ in each step. Since $(H+Y)^2-H^2=2HY+Y^2$,
$$\frac{d\langle H\rangle}{dx}=\bar Y,\qquad\frac{d\langle H^2\rangle}{dx}=2\langle H\rangle\bar Y+\langle Y^2\rangle.$$
Subtract $d\langle H\rangle^2/dx=2\langle H\rangle\bar Y$:
$$\frac{d\,\mathrm{Var}(H)}{dx}=\langle Y^2\rangle=\bar Y^2+V_Y.$$
Integration from $0$ to $N$, starting at zero variance, gives (3).

## 5. What each route assumes

**Both routes.** The loading is independent of the beam. All generators in the element share the same $q$. Acids neither move nor disappear. Equation (3) also takes the yield distribution as unchanged during exposure, so it contains no depletion of generators.

**Route 1.** It uses the distribution of the final electron count and not the order or timing of arrivals. It therefore extends to other count distributions. With $\Phi(z)=\langle z^M\rangle$ and Poisson loading,
$$\sigma_h^2=\frac{1-\Phi(1-q)}{n_0}+\Phi\big((1-q)^2\big)-\Phi(1-q)^2.$$
If every element receives the same count $m$, then $\Phi(z)=z^m$. The last two terms cancel and generator noise remains.

**Route 2.** It uses arrivals that are independent from one dose step to the next. Of the loading it uses the two averages $\langle G\rangle$ and $\langle G(G-1)\rangle$. It therefore extends to other loadings. For $\mathrm{Var}(G)=Fn_0$,
$$\langle G(G-1)\rangle=n_0^2+(F-1)n_0.$$
The pair equations are linear in this initial value, so $\sigma_h^2$ changes by
$$\Delta\sigma_h^2=\frac{F-1}{n_0}\left\{1-2\exp(-qN)+\exp[-(2q-q^2)N]\right\}.$$
A fixed loading has $F=0$.

**The shared premise behind the electron term.** Two generators are correlated because the same electron can convert both. Suppose instead that an electron converts at most one generator, each with probability $q$, at a fixed loading $G$ with $qG\le1$. An intact pair then survives one electron with probability $1-2q$, and the whole exposure with probability
$$\exp(-2qN)=[\exp(-qN)]^2.$$
The two generators are uncorrelated, and $\mathrm{Var}(H)=Gh(1-h)$. No separate electron term appears. The second term of (2) thus rests on the premise that one electron acts on many generators.

## 6. Link between the two descriptions

Let the first electron cross a fresh element. By step 2 of route 1 with $m=1$, its yield is Poisson with mean $y=n_0q$, so $\bar Y=V_Y=y$. Equation (3) then predicts $\mathrm{Var}(H)=N(y^2+y)$.

Compare this with (1), written as
$$\mathrm{Var}(H)=n_0[1-\exp(-qN)]+n_0^2\exp(-2qN)[\exp(q^2N)-1].$$
Let $q\to0$ at fixed $N$ and fixed $y$, so that $n_0=y/q$ grows. The first term tends to $yN$ and the second to $y^2N$. The two descriptions agree in this limit, in which the converted fraction $h$ tends to zero.

## 7. Numbers for electron-beam writing

The dose is 20 µC/cm² and the element is a cube of edge 10 nm. The resist is a model with an assumed generator density of 0.1 per nm³ and an assumed conversion probability $q$ = 0.004 per electron and generator.

| Quantity | Value |
|---|---|
| mean electron count $N=DA/e$ | 125 |
| mean generator count $n_0$ | 100 |
| mean acid level $h=1-\exp(-qN)$ | 0.393 |
| generator term $h/n_0$ | 0.00393 |
| electron term in (2) | 7.36 × 10⁻⁴ |
| electron term in (1) | 7.36 × 10⁻⁴ |
| $\sigma_h$ from (2) | 0.0683 |
| $\sigma_h/h$ | 0.174 |

In this model element the generator term is the larger one. The electron term of (1) exceeds that of (2) by 0.10 percent.

## 8. Consequences of the many-electron form

**Area and dose.** Let $\rho$ be the generator density, so $n_0=\rho Ad$. Equation (2) becomes
$$\sigma_h^2=\frac1A\left\{\frac{h}{\rho d}+\frac{e\,[(1-h)\ln(1-h)]^2}{D}\right\}.$$
At fixed $h$, $\rho$, $d$ and $D$, four times the area halves $\sigma_h$. At fixed $h$, twice the dose halves the electron term and leaves the generator term unchanged. Holding $h$ fixed requires $q=-\ln(1-h)/N$ to fall as $N$ rises.

**Equal contributions.** The two terms are equal at the dose
$$D_*=\frac{e\rho d\,[(1-h)\ln(1-h)]^2}{h}.$$
For the model element, with $h$ held at its value in the table, $D_*$ is 3.74 µC/cm². Below this dose the electron term is the larger one.

**Largest electron term.** Put $L=-\ln(1-h)$. The electron term is $[L\exp(-L)]^2/N$. The derivative of $L\exp(-L)$ is $(1-L)\exp(-L)$, positive for $L<1$ and negative for $L>1$. At fixed $N$ the maximum is therefore at $L=1$, where $h=1-\exp(-1)$ = 0.632, and the term equals $\exp(-2)/N$.

## 9. The same result for photons

Let light of wavelength $\lambda$ deliver an energy $E$ per area. Planck's constant is written $2\pi\hbar$, because $h$ is the acid level. Incident photons are Poisson with mean $EA\lambda/(2\pi\hbar c)$. Each is absorbed in the element with probability $f$, independently of the others. By the summation in step 2 of route 1, the absorbed count is again Poisson, with mean
$$N=f\,\frac{EA\lambda}{2\pi\hbar c}.$$

Let each absorbed photon act on the generators as an electron did above. Then (1), (2) and (3) hold with this $N$. Inserting the incident mean instead would multiply the photon term of (2) by $f$.

For the same element, take $E$ = 200 J/m², $\lambda$ = 13.5 nm and an assumed $f$ = 0.1. The mean absorbed count is 136. At the $h$ of the table, the photon term of (2) is 6.76 × 10⁻⁴.